# How Large Is Ground-State Confinement in a 3 nm Silicon Film?

**Question.** A transistor channel is a (001) silicon film 3 nm thick, with a gate oxide on each side. How far above the conduction-band edge does its lowest electron level lie, how does that energy scale with thickness and mass, and how far can the simplest estimate be trusted?

**Answer.** With impenetrable walls the level lies about 46 meV above the band edge, and this energy varies as $1/(m_zL^2)$, where $L$ is the film thickness and $m_z$ the effective mass for motion across the film. Taken one at a time, finite oxide barriers, a gate field of 0.5 MV/cm and one missing atomic layer each move it by roughly 4 to 5 meV. Valley coupling can move it by nearly as much, depending on the number of atomic layers.

### Which mass counts

Silicon has six conduction valleys, two on each cubic axis. Near the minimum of a valley on the $z$ axis, at wavevector $k_0$,

$$E=\frac{\hbar^2(k_z-k_0)^2}{2m_l}+\frac{\hbar^2(k_x^2+k_y^2)}{2m_t},$$

with longitudinal mass $m_l=0.916\,m_0$ and transverse mass $m_t=0.19\,m_0$, where $m_0$ is the free-electron mass. The energy is a sum of separate terms, so motion across the film separates from motion along it.

Let $z$ be the film normal. For the two valleys on this axis, $m_z=m_l=0.916\,m_0$. This mass is transverse to the film, but it is the longitudinal mass of the valley. For the other four valleys, $m_z=m_t$.

### The hard-wall level

Take one electron in a parabolic, unstrained band with a flat edge, and measure energy from that edge. The slowly varying envelope $\psi$ of the wavefunction obeys

$$-\frac{\hbar^2}{2m_z}\psi''=E\psi,\qquad \psi(\pm L/2)=0 .$$

The general solution is $\psi=A\cos kz+B\sin kz$ with $E=\hbar^2k^2/2m_z$. Adding and subtracting the two wall conditions gives

$$A\cos(kL/2)=0,\qquad B\sin(kL/2)=0 .$$

A nonzero cosine needs $kL$ to be an odd multiple of $\pi$; a nonzero sine needs an even multiple. Together, $k=j\pi/L$ with $j=1,2,\dots$, and

$$E_j=j^2E_1,\qquad E_1=\frac{\pi^2\hbar^2}{2m_zL^2}.$$

Since $\pi^2\hbar^2/2m_0=376.0$ meV nm²,

$$E_1=\frac{376.0}{0.916\times 3.00^2}\ \text{meV}=45.6\ \text{meV}=7.3\times10^{-21}\ \text{J}.$$

This is kinetic energy: a wave that must vanish at both walls has to curve. The next level of the same valleys is four times higher, at about 182 meV. The other four valleys start at $376.0/(0.19\times9)=220$ meV, because a lighter mass across the film costs more energy.

### Scaling with thickness

At fixed mass, doubling the thickness to 6 nm divides $E_1$ by four, to 11.4 meV. The level equals the thermal energy at 300 K, $k_BT=25.9$ meV, when

$$L=\sqrt{\frac{376.0}{0.916\times25.85}}\ \text{nm}\approx4.0\ \text{nm}.$$

For small thickness changes, $dE_1/E_1=-2\,dL/L$. Atomic layers in (001) silicon are $a/4=0.136$ nm apart, where $a=0.5431$ nm is the lattice constant. Removing one layer raises the level from 45.6 to 50.0 meV, so a thickness error of one layer already matters at the 10% level.

### Barriers of finite height

Let the oxide barrier have height $V$ and tunnelling mass $m_b$. The lowest state is even: $\psi=\cos kz$ inside and $\psi=Ce^{-\kappa(|z|-L/2)}$ outside, with $\kappa=\sqrt{2m_b(V-E)}/\hbar$. Continuity of $\psi$, and of $\psi'/m$ so that the current is continuous, gives at $z=L/2$

$$\cos\frac{kL}{2}=C,\qquad \frac{k}{m_z}\sin\frac{kL}{2}=\frac{\kappa}{m_b}C .$$

Dividing the second equation by the first,

$$\frac{k}{m_z}\tan\frac{kL}{2}=\frac{\kappa}{m_b}.$$

For a high barrier, $kL/2$ is slightly below $\pi/2$. Write $kL/2=\pi/2-\eta$. Then $\tan(kL/2)=1/\tan\eta$, so $\tan\eta=km_b/(m_z\kappa)$. For small $\eta$ we may replace $\tan\eta$ by $\eta$, which gives

$$\frac{kL}{2}+\frac{km_b}{m_z\kappa}=\frac{\pi}{2}
\quad\Longrightarrow\quad
k\left(L+\frac{2m_b}{m_z\kappa}\right)=\pi .$$

The film acts as if it were thicker. With rough values for SiO₂, $V=3.1$ eV and $m_b=0.5\,m_0$, and with $E$ neglected beside $V$, the decay length is $1/\kappa=0.157$ nm. The effective thickness is

$$3.00+\frac{2\times0.5}{0.916}\times0.157=3.171\ \text{nm},$$

and the level is $376.0/(0.916\times3.171^2)=40.8$ meV. Solving the tangent equation numerically also gives 40.8 meV, a shift of $-4.8$ meV. At fixed barrier the leading shift is $-4m_bE_1/(m_z\kappa L)$, which varies as $1/L^3$.

In a high-k stack a thin SiO₂ interlayer often separates the silicon from the high-k oxide. Take it to be 0.7 nm thick, with a high-k barrier of 1.5 eV and mass $0.2\,m_0$ beyond it. The wave amplitude falls across the interlayer by $e^{-0.7/0.157}\approx0.01$, and its square by about $10^{-4}$. Diagonalizing the Schrödinger equation on a grid, with and without the high-k layers, gives a level change of about $5\times10^{-5}$ meV. The change is upward although the high-k barrier is lower. The matching condition contains $\kappa/m_b\propto\sqrt{(V-E)/m_b}$, and the lighter mass makes this ratio larger in the high-k oxide. The sign depends on the rough mass chosen: the two ratios are equal near $0.24\,m_0$, and for a heavier high-k mass the change is downward. What is robust is that the change is negligible.

### A gate field across the film

A uniform field $F$ adds the potential energy $eFz$, which is zero at mid-film. Its average in the even ground state vanishes, so the first shift is of second order. The lowest two hard-wall states are

$$\psi_1=\sqrt{\tfrac2L}\cos\frac{\pi z}{L},\qquad \psi_2=\sqrt{\tfrac2L}\sin\frac{2\pi z}{L}.$$

Using $2\sin\alpha\cos\beta=\sin(\alpha+\beta)+\sin(\alpha-\beta)$,

$$\langle2|z|1\rangle=\frac1L\int_{-L/2}^{L/2}z\left[\sin\frac{3\pi z}{L}+\sin\frac{\pi z}{L}\right]dz .$$

Integration by parts gives

$$\int_{-L/2}^{L/2}z\sin qz\,dz=-\frac Lq\cos\frac{qL}{2}+\frac{2}{q^2}\sin\frac{qL}{2}.$$

For $q=\pi/L$ this is $2L^2/\pi^2$; for $q=3\pi/L$ it is $-2L^2/9\pi^2$. Hence $\langle2|z|1\rangle=16L/9\pi^2$. The two levels are $3E_1$ apart, so the contribution of the second level is

$$\Delta E_F\approx-\frac{(16eFL/9\pi^2)^2}{3E_1}.$$

For $F=0.5$ MV/cm the voltage across the film is 0.15 V and the coupling is 27.0 meV. The shift is $-27.0^2/(3\times45.61)=-5.3$ meV. Grid diagonalization with the whole field gives $-5.2$ meV. Both values are for hard walls; with the SiO₂ barriers above, the film acts thicker and the same field gives about $-6.5$ meV.

These shifts are relative to the band edge at mid-film. The edge at the attracting wall lies 75 meV lower, so a quoted confinement energy needs its reference point.

At fixed field the shift grows as $m_zL^4$. The expansion needs the coupling to be small compared with $3E_1$. In a 6 nm film the coupling doubles to 54 meV while $3E_1$ falls to 34 meV, and the expansion fails: the field, rather than the far wall, then largely shapes the state.

### The electrons' own charge

Now let the gates be symmetric, with $n$ electrons per area in the ground state. Their density is $n|\psi_1|^2=(n/L)[1+\cos(2\pi z/L)]$. For an electron's potential energy $U$, Poisson's equation reads

$$U''=-\frac{e^2n}{\varepsilon L}\left[1+\cos\frac{2\pi z}{L}\right],$$

where $\varepsilon$ is the permittivity of silicon. By symmetry $U'(0)=0$; choose $U(0)=0$. Integrating twice,

$$U=-\frac{e^2n}{\varepsilon L}\left[\frac{z^2}{2}+\frac{L^2}{4\pi^2}\left(1-\cos\frac{2\pi z}{L}\right)\right].$$

At a wall the bracket is $L^2(1/8+1/2\pi^2)=0.1757L^2$. To average it over $|\psi_1|^2$, use $\langle z^2\rangle=L^2(1/12-1/2\pi^2)$ and $\langle\cos(2\pi z/L)\rangle=1/2$:

$$\langle U\rangle=-\frac{e^2nL}{\varepsilon}\left(\frac1{24}-\frac1{4\pi^2}+\frac1{8\pi^2}\right)
=-0.0290\,\frac{e^2nL}{\varepsilon}.$$

For $n=10^{12}$ cm⁻² and relative permittivity 11.7, $e^2nL/\varepsilon=46.4$ meV. The band edge at the walls is 8.2 meV below that at mid-film, and the level moves by $-1.3$ meV relative to mid-film. This is a first-order result with the density held fixed, and it contains only the classical (Hartree) repulsion. Exchange is left out and can be larger: an unscreened first-order estimate at this density and 300 K lowers the level by about 5 meV with a high-k layer and metal gate close to the film, and by about 16 meV between thick SiO₂ layers.

### Two valleys and discrete layers

The hard-wall formula gives both valleys on the $z$ axis the same energy. Abrupt walls can mix them. A toy chain with one amplitude per atomic layer shows the size of this effect.

Let $\theta$ be the phase advance per layer and $d=a/4$. Choose second-neighbour hopping $t$, first-neighbour hopping $-4t\cos\theta_0$ and on-site energy $2t+4t\cos^2\theta_0$. Because $2t+2t\cos2\theta=4t\cos^2\theta$, the band is

$$E=4t(\cos\theta-\cos\theta_0)^2,$$

with minima at $\pm\theta_0$. Near a minimum $E\approx4t\sin^2\theta_0(\theta-\theta_0)^2$, so $t=\hbar^2/(8m_zd^2\sin^2\theta_0)$ gives the right mass. Silicon's valleys lie at about $0.85\times2\pi/a$, so $\theta_0=0.85\pi/2=1.335$.

At one energy there are two positive phases, $\bar\theta\pm\delta$. For $N$ layers, the two missing neighbours beyond each end require zero amplitude at distances $M/2\pm1/2$ from the centre, with $M=N+2$. An even state is a sum of two cosines. It can vanish at both distances only if

$$\begin{aligned}
&\cos\tfrac{(\bar\theta+\delta)(M-1)}2\cos\tfrac{(\bar\theta-\delta)(M+1)}2\\
&\quad=\cos\tfrac{(\bar\theta+\delta)(M+1)}2\cos\tfrac{(\bar\theta-\delta)(M-1)}2 .
\end{aligned}$$

Turning products into sums gives

$$\begin{aligned}
&\cos(M\bar\theta-\delta)+\cos(M\delta-\bar\theta)\\
&\quad=\cos(M\bar\theta+\delta)+\cos(M\delta+\bar\theta),
\end{aligned}$$

and collecting terms gives $\sin M\delta\,\sin\bar\theta=-\sin\delta\,\sin M\bar\theta$. For odd states sines replace cosines, which reverses the sign of the right side.

The energy is $4t\sin^2\bar\theta\sin^2\delta\approx\hbar^2\delta^2/2m_zd^2$. To leading order $\delta=\pi/M$, which is the hard-wall level for width $Md$. Next put $M\delta=\pi-\eta$, so $\sin M\delta\approx\eta$. With $\bar\theta\approx\theta_0$, the two parities have $\eta=\pm(\pi/M)\sin(M\theta_0)/\sin\theta_0$. The relative change of $\delta$ is $-\eta/\pi$, and that of the energy is twice as large. The splitting is therefore

$$\Delta_v\approx\frac{4E_1}{M}\left|\frac{\sin M\theta_0}{\sin\theta_0}\right| .$$

For $N=20$ the width is $22d=2.987$ nm and $E_1=46.0$ meV. The formula gives 7.7 meV. Diagonalizing the chain gives levels at 42.2 and 49.5 meV, a splitting of 7.3 meV. Within this model the splitting falls as $1/L^3$, times a factor that oscillates with the number of layers. For 20 layers $|\sin M\theta_0|=0.89$, near its maximum of 1; for 19 layers it is only 0.23, so the splitting can be much smaller than in this example. The assignment of a thickness to a layer count is itself uncertain: 3 nm of silicon holds about 22 layers, and a chain of 22 layers has levels at 36.7 and 40.2 meV, a splitting of 3.6 meV. A real interface is neither this abrupt nor this simple, so the chain supplies a size and not a prediction.

### Room temperature

With fixed $m_z$ and $L$, temperature does not move the level, but it can fill higher ones. At in-plane energy up to $E$, the allowed wavevectors fill an ellipse of area $2\pi m_dE/\hbar^2$, where $m_d$ is the geometric mean of the two in-plane masses. Dividing by $(2\pi)^2$ and counting two spins and $g$ valleys gives $gm_dE/\pi\hbar^2$ states per area, hence a constant density of states. Integrating it with the Fermi function gives

$$n_j=\frac{gm_dk_BT}{\pi\hbar^2}\ln\left(1+e^{(E_F-E_j)/k_BT}\right).$$

Here $g=2$, $m_d=m_t$ for the valleys on the film normal, and $g=4$, $m_d=\sqrt{m_lm_t}$ for the others. Summing four hard-wall levels of each kind and solving numerically for $n=10^{12}$ cm⁻² at 300 K puts the Fermi level $E_F$ 34 meV below $E_1$. The lowest subband, with its valley splitting ignored, holds 98.9% of the electrons. The second subband and the other four valleys hold about 0.6% each.

The share of the other four valleys depends strongly on the walls. The added thickness $2m_b/(m_z\kappa)$ is larger for a light mass, so these valleys drop further when the barriers are finite. With the SiO₂ values above, the tangent equation with $m_z=m_t$ puts them at 136 meV instead of 220 meV. They then lie 95 meV above the lowest level, not 174 meV, and hold about 11% of the electrons, which leaves about 88% in the lowest subband. These figures assume parabolic bands, which is least safe for the high-lying valleys. With $E(1+\alpha E)$ in place of $E$ and a typical $\alpha=0.5$ eV⁻¹, their hard-wall level falls from 220 to 200 meV. With finite barriers their share rises to 12–15%, depending on how the matching condition is written, while the lowest level moves by 1 meV or less.

### Beside a real device

The example resembles an ultrathin-body transistor, though 3 nm is thin beside the roughly 5 nm of typical silicon nanosheets. The barrier heights, tunnelling masses, field and density are rough typical values. With no charge at the interface, $\varepsilon F$ is continuous, so the SiO₂ field is $0.5\times11.7/3.9=1.5$ MV/cm, well below its rough breakdown field of 10 MV/cm. The 0.15 V across the silicon is also well below the roughly 1.1 V that corresponds to its band gap. Real oxides break the hard-wall assumption at any bias; the rough SiO₂ barrier used here moves the estimate from 45.6 to 40.8 meV. The other shifts depend on bias, charge and interface structure, and they need not simply add. Strain, band non-parabolicity, exchange and correlation, and image forces are left out of the 45.6 and 40.8 meV values. Between thick SiO₂ layers, image forces alone would raise the level by about 30 meV in a first-order estimate; a high-k layer and a metal gate close to the film largely cancel this. The hard-wall value is thus a first estimate of the confinement energy of the lowest level, and its decimals carry no physical weight.

Numerical values quoted here were computed with a short program.
